# Volume bound charge of a polar skyrmion tube at arbitrary helicity

## Exercise

A ferroelectric contains a straight skyrmion tube along \(z\). In cylindrical coordinates \((\rho,\varphi,z)\) its spontaneous polarization has the constant magnitude \(P_0\) and the Cartesian components

\[
P_x=P_0\sin\theta\cos(\varphi+\gamma),\quad
P_y=P_0\sin\theta\sin(\varphi+\gamma),\quad
P_z=P_0\cos\theta .
\]

The polar angle \(\theta(\rho)\) falls smoothly from \(\pi\) on the axis to \(0\) far away, so the core points down and the surroundings point up. The helicity \(\gamma\) is a constant. For \(\gamma=0\) or \(\pi\) the polarization turns in the plane containing the radius and the \(z\) axis (Néel rotation); for \(\gamma=\pm\pi/2\) it turns in the plane perpendicular to the radius (Bloch rotation).

1. Find the volume bound charge density \(\rho_b\) for any \(\gamma\). For a given profile \(\theta(\rho)\), which helicities make it vanish, and which make its magnitude largest?
2. Find its value on the axis and the charge per unit length inside a cylinder of radius \(r\).
3. Treat the remaining dielectric response as a uniform permittivity \(\varepsilon=\varepsilon_0\varepsilon_b\). Find the electric field and its energy per unit length.
4. Evaluate the results for the profile
\[
\theta(\rho)=2\arctan X,\qquad X=\frac{\sinh(R/w)}{\sinh(\rho/w)},
\]
with \(R=4\) nm, \(w=1\) nm, \(P_0=50\ \mu\mathrm{C/cm^2}\) and \(\varepsilon_b=7\). Is a rigid Néel tube with these parameters a credible state of an insulator?

## Hints

**Hint 1.** Project the in-plane polarization on the radial and azimuthal unit vectors before differentiating. The angle \(\varphi\) should drop out.

**Hint 2.** Bound charge is minus the divergence of \(\mathbf P\). Ask of each cylindrical component whether it varies along its own coordinate, and remember that a radial flow also spreads over a growing circumference.

**Hint 3.** The radial part of the divergence is a total derivative once it is multiplied by \(\rho\). The charge enclosed within a radius then depends on \(\theta\) at that radius alone, not on its values further in.

**Hint 4.** Near the axis, expand \(\theta\) to first order in \(\rho\). The term with \(1/\rho\) stays finite.

**Hint 5.** For the last question, compare the potential drop across the wall with the band gap.

## Solution

### 1. The charge density

The unit vectors are \(\hat{\boldsymbol\rho}=(\cos\varphi,\sin\varphi,0)\) and \(\hat{\boldsymbol\varphi}=(-\sin\varphi,\cos\varphi,0)\). The projections are

\[
\begin{aligned}
P_\rho&=P_0\sin\theta\,[\cos(\varphi+\gamma)\cos\varphi+\sin(\varphi+\gamma)\sin\varphi]
=P_0\sin\theta\cos\gamma,\\
P_\varphi&=P_0\sin\theta\,[\sin(\varphi+\gamma)\cos\varphi-\cos(\varphi+\gamma)\sin\varphi]
=P_0\sin\theta\sin\gamma .
\end{aligned}
\]

Both follow from the formulas for the cosine and sine of a difference. The helicity therefore divides a fixed in-plane polarization between the radial and azimuthal directions.

Polarizing a body carries a charge \(\oint\mathbf P\cdot d\mathbf S\) out through any closed surface within it. The charge left inside is minus this flux, so \(\rho_b=-\nabla\cdot\mathbf P\). In cylindrical coordinates,

\[
\rho_b=-\frac1\rho\frac{\partial(\rho P_\rho)}{\partial\rho}
-\frac1\rho\frac{\partial P_\varphi}{\partial\varphi}
-\frac{\partial P_z}{\partial z}.
\]

The second term is zero because \(P_\varphi\) does not depend on \(\varphi\), and the third because \(P_z\) does not depend on \(z\). As \(\gamma\) is constant, the first term gives

\[
\rho_b=-\frac{P_0\cos\gamma}{\rho}\frac{d(\rho\sin\theta)}{d\rho}
=-P_0\cos\gamma\;g(\rho),\qquad
g(\rho)=\theta'\cos\theta+\frac{\sin\theta}{\rho}.
\]

The first part of \(g\) comes from the change of the radial component along the radius. The second is geometric: a radial flow of constant strength spreads over a growing circumference.

For Bloch rotation \(\cos\gamma=0\), and the charge vanishes at every point, whatever the profile. The in-plane polarization then runs in closed circles and carries no flux through any coaxial cylinder.

For any helicity \(|\cos\gamma|\le1\), hence

\[
|\rho_b(\rho)|\le P_0|g(\rho)| ,
\]

with equality at \(\gamma=0\) and \(\gamma=\pi\). At every radius where \(g\ne0\), Néel rotation thus gives the largest magnitude. Such radii exist, because \(\rho\sin\theta\) starts from zero on the axis and then becomes positive, so its derivative cannot vanish everywhere. The two Néel tubes have opposite charges, since their radial components are opposite.

The comparison holds \(\theta(\rho)\) fixed while \(\gamma\) changes. A real tube could change its profile in response to its own field, and the inequality does not compare tubes relaxed separately.

The constant magnitude is not essential. If it is replaced by \(P(\rho)\), the same steps give \(\rho_b=-\cos\gamma\,\rho^{-1}d(\rho P\sin\theta)/d\rho\). The radial factor changes, but the dependence on helicity does not.

### 2. The axis and the enclosed charge

Near the axis \(\theta\simeq\pi+\theta'(0)\rho\), so \(\sin\theta\simeq-\theta'(0)\rho\) and \(\cos\theta\simeq-1\). Each part of \(g\) tends to \(-\theta'(0)\), and

\[
\rho_b(0)=2P_0\cos\gamma\,\theta'(0).
\]

Since \(\theta\) decreases from \(\pi\), \(\theta'(0)\) is negative when it is not zero. For \(\gamma=0\), where the in-plane polarization points outward, the charge density on the axis is then negative; if \(\theta'(0)=0\), it vanishes.

The charge per unit length inside radius \(r\) is

\[
\lambda(r)=\int_0^r\rho_b\,2\pi\rho\,d\rho
=-2\pi P_0\cos\gamma\int_0^r\frac{d(\rho\sin\theta)}{d\rho}\,d\rho
=-2\pi rP_0\cos\gamma\sin\theta(r).
\]

The lower limit contributes nothing because \(\rho\sin\theta=0\) there. If \(r\sin\theta(r)\to0\) at large \(r\), the whole tube is neutral. A Néel tube then contains regions of opposite charge that cancel, not a net line charge. For the profile of part 4 these regions are a core and one outer ring.

### 3. Field and energy

Here \(\mathbf P\) is the spontaneous polarization, and its charge \(\rho_b\) is the source. The additional polarization induced by the field is contained in \(\varepsilon\). By symmetry the field of the volume charge is radial, and Gauss's law for a coaxial cylinder reads \(2\pi\rho\,\varepsilon E_\rho=\lambda(\rho)\). Thus

\[
E_\rho=-\frac{P_0\cos\gamma\sin\theta}{\varepsilon}=-\frac{P_\rho}{\varepsilon}.
\]

The field opposes the radial polarization that creates it. Its energy per unit length is

\[
U=\frac{\varepsilon}{2}\int_0^\infty E_\rho^2\,2\pi\rho\,d\rho
=\frac{\pi P_0^2\cos^2\gamma}{\varepsilon}
\int_0^\infty\rho\sin^2\theta\,d\rho ,
\]

provided that the integral converges. At fixed profile this energy is zero for Bloch rotation and largest for Néel rotation. It is one contribution to the total energy; interfaces, strain or chiral couplings may favour another helicity.

### 4. The numerical case

**Slope of the profile.** From the definition of \(X\), \(dX/d\rho=-X\coth(\rho/w)/w\). Also \(\sin\theta=2X/(1+X^2)\), by the double-angle formula. Therefore

\[
\theta'=\frac{2}{1+X^2}\frac{dX}{d\rho}
=-\frac{\sin\theta}{w}\coth\frac{\rho}{w}.
\]

At \(\rho=R\), \(X=1\) and \(\theta=\pi/2\), so \(R\) is the radius where the polarization lies in the plane. Near the axis \(X\) is large and \(\sin\theta\simeq2/X\simeq2\rho/[w\sinh(R/w)]\). Comparison with \(\sin\theta\simeq-\theta'(0)\rho\) gives \(\theta'(0)=-2/[w\sinh(R/w)]\), and hence

\[
\rho_b(0)=-\frac{4P_0\cos\gamma}{w\sinh(R/w)}.
\]

**Charge at one radius.** In units suited to the nanometre scale, \(P_0=3.121\ e/\mathrm{nm^2}\). At \(\rho=3\) nm the profile gives \(\theta=139.7^\circ\), \(\sin\theta=0.647\), \(\cos\theta=-0.7625\) and \(\theta'=-0.6502\ \mathrm{nm^{-1}}\). Then

\[
g=(-0.6502)(-0.7625)+\frac{0.647}{3}
=0.4958+0.2157\simeq0.711\ \mathrm{nm^{-1}},
\]

and for \(\gamma=0\)

\[
\rho_b=-3.121\times0.711=-2.22\ e/\mathrm{nm^3}.
\]

**The radial pattern.** For \(\gamma=0\) the density is \(-0.457\ e/\mathrm{nm^3}\) on the axis. It reaches its negative extremum, \(-2.28\ e/\mathrm{nm^3}\) or \(-366\ \mathrm{C/cm^3}\), at 3.19 nm. It changes sign at 4.24 nm and has a positive maximum of \(1.14\ e/\mathrm{nm^3}\) at 5.03 nm.

The signs of the two parts of \(g\) explain the asymmetry. Inside \(R\), \(\theta'\) and \(\cos\theta\) are both negative, so the two parts add. Outside \(R\), \(\cos\theta\) is positive and they oppose each other. At \(R\) itself the first part vanishes and \(g=1/R>0\), which is why the negative core extends beyond \(R\).

The core inside 4.24 nm holds \(-80.8\ e/\mathrm{nm}\). Numerical integration of the charge out to 25 nm leaves a total of \(-7\times10^{-7}\ e/\mathrm{nm}\), in agreement with neutrality.

**Change of helicity.** At the radius of the inner extremum:

| \(\gamma\) | \(\rho_b\) (\(e/\mathrm{nm^3}\)) |
|---:|---:|
| \(0^\circ\) | \(-2.28\) |
| \(30^\circ\) | \(-1.98\) |
| \(60^\circ\) | \(-1.14\) |
| \(90^\circ\) | \(0.00\) |
| \(120^\circ\) | \(1.14\) |
| \(180^\circ\) | \(2.28\) |

These values come from finite differences of the Cartesian vector field and follow \(\cos\gamma\). The same differentiation of the Bloch field at 200 points between 0.3 and 9 nm from the axis gave at most \(2.4\times10^{-12}\ e/\mathrm{nm^3}\), which is numerical residue.

**Can the rigid Néel tube exist?** Its largest field occurs where \(\sin\theta=1\):

\[
|E|_{\max}=\frac{P_0}{\varepsilon_0\varepsilon_b}=80.7\ \mathrm{MV/cm}.
\]

This is 16 times a rough breakdown field of 5 MV/cm. Integration of the field along the radius gives a potential drop of 24.8 V, against a rough band gap of 3.5 eV. At the peak field the bands shift by one gap over \(3.5\ \mathrm{V}/(8.07\ \mathrm{V/nm})=0.43\) nm, less than the wall length \(w\), so interband tunnelling cannot be ignored. Free carriers would need a local density of about \(2.3\times10^{21}\ \mathrm{cm^{-3}}\) to cancel the inner extremum. The rigid, unscreened Néel tube is therefore not a credible insulating state for these parameters. A narrower wall would lower the potential drop but not the peak field, which does not depend on the profile. The field can be reduced if the polarization rotates towards Bloch, weakens or varies suitably along \(z\), or if charge enters to screen it.

Near Bloch rotation, write \(\gamma=90^\circ+\delta\). The potential drop is then \(24.8\,|\sin\delta|\) V, which stays below 3.5 V for \(|\delta|<8.1^\circ\). Keeping the field below the rough breakdown value, \(80.7\,|\sin\delta|<5\), would require \(|\delta|<3.55^\circ\). At that tilt, however, the whole drop is only 1.5 V, less than the gap, so a bulk breakdown field is a conservative guide for so narrow a region rather than a true limit. Both bounds are for a long tube. For a tube 6 nm long, with the same permittivity everywhere, the volume charge gives a Néel potential difference of 16.6 V and a peak field of 66 MV/cm at mid-height, and the bounds become about \(12^\circ\) and \(4.4^\circ\).

**Thermal tilt.** The Néel field energy is \(U_N=632\) eV/nm. For a small uniform tilt of a tube of length \(L\), the energy is \(U_NL\sin^2\delta\simeq U_NL\delta^2\). Equipartition assigns \(k_BT/2\) to this quadratic term, so

\[
\delta_{\rm rms}=\sqrt{\frac{k_BT}{2U_NL}}=0.11^\circ
\]

for \(L=6\) nm and \(T=300\) K. The corresponding charge at the inner extremum radius is \(0.004\ e/\mathrm{nm^3}\). This estimate uses the energy per unit length of a long tube, although \(L\) is here shorter than the diameter \(2R\), so it gives only the order of magnitude. It includes electrostatic stiffness alone and leaves out tilts that vary along the tube.

**Relation to real superlattices.** The chosen size and polarization lie in the rough regime of polar skyrmions in PbTiO\(_3\)/SrTiO\(_3\) superlattices. One assumption that fails there is invariance along \(z\): such skyrmions are Bloch-like near mid-height and Néel-like towards the interfaces. Where \(P_z\) changes near an interface, \(-\partial P_z/\partial z\) can partly offset the radial charge or add to it, depending on the helicity there, so the Néel values above should not be assigned to those regions. Weaker polarization in the wall also matters. With \(P=P_0(1-0.3\sin^2\theta)\), a 30% loss at the wall centre, the largest Néel density falls from 2.28 to \(1.61\ e/\mathrm{nm^3}\).

A finite tube also has surface charge \(\pm P_0\cos\theta\) on its end faces. For a 6 nm film that is uniformly polarized around the tube and has no electrodes, with the same permittivity assumed everywhere, this charge produces \(-80.7\) MV/cm far from the tube and \(-17.4\) MV/cm on the axis at mid-height. The unscreened uniform surroundings are thus as unrealistic as the rigid Néel wall; screening, neighbouring domains of opposite polarization, or a polarization that weakens or tilts towards the film plane can reduce this field. At fixed \(\mathbf P\) the end charge does not alter \(\rho_b\), but its field could change \(\mathbf P\).

## Variation 1: a tapered or twisted Bloch tube

Let \(\theta=\theta(\rho,z)\) and \(\gamma=\gamma(\rho,z)\). Does a Bloch tube remain free of charge?

The divergence now contains a derivative of \(\cos\gamma\) in the radial term and a derivative of \(\cos\theta\) in the axial term:

\[
\rho_b=-P_0\cos\gamma\left(\frac{\partial\theta}{\partial\rho}\cos\theta+\frac{\sin\theta}{\rho}\right)
+P_0\sin\theta\sin\gamma\frac{\partial\gamma}{\partial\rho}
+P_0\sin\theta\frac{\partial\theta}{\partial z}.
\]

No \(\partial\gamma/\partial z\) appears, because the in-plane components are not differentiated along \(z\). A helicity that changes with height alone adds no new term; the local value of \(\cos\gamma\) still sets the charge.

For a taper, let \(R\) depend on \(z\). Since \(\partial X/\partial R=X\coth(R/w)/w\), one has \(\partial\theta/\partial R=\sin\theta\coth(R/w)/w\). At \(\gamma=90^\circ\),

\[
\rho_b=\frac{P_0}{w}\sin^2\theta\,\coth\frac{R}{w}\,\frac{dR}{dz}.
\]

With \(dR/dz=0.1\) the maximum is \(0.31\ e/\mathrm{nm^3}\), or 14% of the largest Néel magnitude.

For a radial twist, take \(\gamma=90^\circ+(5^\circ/\mathrm{nm})(\rho-R)\) without a taper. At \(\rho=R\) the twist term gives \(3.121\times0.0873=0.272\ e/\mathrm{nm^3}\). Just outside \(R\), \(\cos\gamma\) is negative while \(g\) is still positive, so the first term adds to it. The maximum becomes \(0.275\ e/\mathrm{nm^3}\). Bloch rotation at every radius, together with a profile that does not vary along \(z\), is thus sufficient for the absence of charge. Breaking only one of these conditions produces charge somewhere in the tube, though not necessarily at every radius; if both are broken, the radial and axial terms can offset each other locally. For a taper they cannot do so everywhere. The radial terms integrate to \(-2\pi rP_0\sin\theta\cos\gamma\), which vanishes at large \(r\) for any \(\gamma(\rho,z)\), while the axial term keeps one sign. The tube with \(dR/dz=0.1\) therefore carries a net line charge of \(15.7\ e/\mathrm{nm}\) whatever its helicity.

## Variation 2: opposite in-plane winding

Replace the in-plane angle \(\varphi+\gamma\) by \(-\varphi+\gamma\), which gives an antiskyrmion. Can a choice of helicity remove its charge?

Projection on the unit vectors gives

\[
P_\rho=P_0\sin\theta\cos(\gamma-2\varphi),\qquad
P_\varphi=P_0\sin\theta\sin(\gamma-2\varphi).
\]

The azimuthal component now depends on \(\varphi\) and contributes \(-2P_0(\sin\theta/\rho)\cos(\gamma-2\varphi)\) to the divergence. Adding the radial part,

\[
\rho_b=-P_0\cos(2\varphi-\gamma)
\left(\theta'\cos\theta-\frac{\sin\theta}{\rho}\right).
\]

A change of \(\gamma\) by \(\Delta\) turns this pattern, four-lobed around each circle, through \(\Delta/2\) and leaves its strength unchanged. The bracket equals \(\rho\,d(\sin\theta/\rho)/d\rho\). For the profile of part 4 it changes sign between 3.6 and 3.8 nm, so an inner and an outer ring of lobes have opposite signs. The bracket could vanish everywhere only if \(\sin\theta\) were proportional to \(\rho\), which is incompatible with \(\theta\to0\) far away. No constant helicity removes the charge, although its average around each circle is zero. The charge-free Bloch state therefore depends on the axisymmetric winding as well as on the angle \(\gamma\).

## Calculated quantities

```
Tube radius R: 4 nm
Wall length w: 1 nm
Polarization P0: 50 uC/cm2
P0 converted: 3.121 e/nm2
Background permittivity: 7 (relative)
Polar angle at 3 nm: 139.7 deg
sin(theta) at 3 nm: 0.647 
cos(theta) at 3 nm: -0.7625 
theta' at 3 nm: -0.6502 rad/nm
theta' cos(theta) at 3 nm: 0.4958 1/nm
sin(theta)/rho at 3 nm: 0.2157 1/nm
g at 3 nm: 0.7114 1/nm
Neel charge at 3 nm: -2.22 e/nm3
Neel charge on axis: -0.4574 e/nm3
Radius of inner extremum: 3.194 nm
Neel inner extremum: -2.284 e/nm3
Neel inner extremum: -365.9 C/cm3
Radius of outer extremum: 5.026 nm
Neel outer extremum: 1.137 e/nm3
Radius of zero charge: 4.24 nm
Neel core charge per length: -80.8 e/nm
Neel core plus ring, numerical: -7.4e-07 e/nm
Charge at inner extremum radius, helicity 0 deg: -2.2836 e/nm3
Charge at inner extremum radius, helicity 30 deg: -1.9777 e/nm3
Charge at inner extremum radius, helicity 60 deg: -1.1418 e/nm3
Charge at inner extremum radius, helicity 90 deg: 0.0000 e/nm3
Charge at inner extremum radius, helicity 120 deg: 1.1418 e/nm3
Charge at inner extremum radius, helicity 150 deg: 1.9777 e/nm3
Charge at inner extremum radius, helicity 180 deg: 2.2836 e/nm3
Largest Bloch charge, numerical residual: 2.4e-12 e/nm3
Neel peak field magnitude: 80.67 MV/cm
Rough breakdown field (input): 5 MV/cm
Field / breakdown: 16.13 
Neel potential drop magnitude: 24.77 V
Rough band gap (input): 3.5 eV
Zener tunnelling length gap/(e field): 0.4339 nm
Largest tilt from Bloch with drop below gap: 8.123 deg
Carriers to screen inner extremum: 2.284e+21 1/cm3
Neel field energy per length: 631.7 eV/nm
Tube length: 6 nm
Temperature: 300 K
Thermal rms tilt from Bloch: 0.1058 deg
Charge at rms tilt, inner extremum: 0.004217 e/nm3
Taper dR/dz (input): 0.1 
Bloch peak charge with taper: 0.3123 e/nm3
Radial helicity twist (input): 5 deg/nm
Bloch peak charge with twist: 0.275 e/nm3
Polarization loss at wall centre (input): 30 %
Neel peak magnitude with that loss: 1.609 e/nm3
End-face field on axis, mid-height: -17.43 MV/cm
End-face field far from tube: -80.67 MV/cm
```
